# Why photothermal deflection can report more subgap absorption than constant photocurrent: verification in Python

```python
"""
Result under test: with both spectra scaled at photon energy E_REF,
    alpha_CPM(E) / alpha_PDS(E) = Y(E) / Y(E_REF).
PDS = photothermal deflection; CPM = constant-photocurrent method.
Y = mean photoconductive yield per absorbed photon, relative to one electron.
A pair yields p_e + RHO*p_h: p_e, p_h are probabilities that the electron and
hole are mobile or thermally released; RHO = (mu tau)_hole/(mu tau)_electron.
Carriers made at a surface carry a further survival factor kappa.
Energies are in eV from the valence mobility edge; lengths in nm unless noted.
All material inputs are rough values in the regime of a-Si:H films.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, fsolve

TEMP = 300.0
KT = const.k * TEMP / const.e
GAP, TAIL_V, TAIL_C = 1.75, 0.050, 0.025
N_EDGE = 2e21                 # states / (cm^3 eV) at both mobility edges
E_OCC, E_EMPTY, WIDTH = 0.70, 1.00, 0.10
N_BULK = 1e16                 # defects / cm^3
N_SURF = 5e11                 # extra defects / cm^2 on each surface
DELTA, THICK = 2.0, 500.0     # surface layer and film thickness, nm
DIFF_LEN, S_RED = 150.0, 5.0  # effective diffusion length; S*L/D
RHO = 0.05
ATTEMPT, RECOMB = 1e12, 1e5   # escape attempt and trapped recombination, 1/s
E_REF, ALPHA_REF = 1.70, 800.0


def release(depth):
    """Chance of thermal escape before recombination; extended states: depth 0."""
    return 1 / (1 + RECOMB / ATTEMPT * np.exp(np.maximum(depth, 0) / KT))


def band_dos(x, tail):
    """x > 0 lies inside the band, x < 0 in its exponential tail."""
    return N_EDGE * np.where(x > 0, np.sqrt(1 + 2 * np.maximum(x, 0) / tail),
                             np.exp(np.minimum(x, 0) / tail))


def gaussian(x):
    return np.exp(-x**2 / (2 * WIDTH**2)) / (WIDTH * np.sqrt(2 * np.pi))


def occupied(e, defects):
    return band_dos(-e, TAIL_V) + defects * gaussian(e - E_OCC)


def empty(e, defects):
    return band_dos(e - GAP, TAIL_C) + defects * gaussian(e - E_EMPTY)


GL_X, GL_W = np.polynomial.legendre.leggauss(8)


def pair_integrals(energy, defects):
    """Rows: all pairs, electron yield, hole yield. Columns: CLASSES."""
    out = np.zeros((3, 4))
    cuts = sorted([-1.6, 0.0, GAP - energy, 1.5])
    for a, b in zip(cuts, cuts[1:]):
        edges = np.linspace(a, b, 61)
        half = (b - a) / 120
        e = (edges[:-1] + half)[:, None] + half * GL_X
        pairs = occupied(e, defects) * empty(e + energy, defects) * half * GL_W
        middle = (a + b) / 2
        k = 2 * int(middle > 0) + int(middle + energy < GAP)
        out[0, k] += pairs.sum()
        out[1, k] += (pairs * release(GAP - e - energy)).sum()
        out[2, k] += (pairs * release(e)).sum()
    return out


CLASSES = ["extended->extended", "extended->localized",
           "localized->extended", "localized->localized"]
SCALE = ALPHA_REF * E_REF / pair_integrals(E_REF, N_BULK)[0].sum()


def transitions(energy, defects):
    """Absorption and yield-weighted absorption by class, 1/cm."""
    t = SCALE / energy * pair_integrals(energy, defects)
    return np.array([t[0], t[1] + RHO * t[2]])


def survival(z, d, s):
    """Survival at depth z divided by its film average."""
    h = d / (2 * DIFF_LEN)
    den = s * np.cosh(h) + np.sinh(h)
    local = 1 - s * np.cosh((z - d / 2) / DIFF_LEN) / den
    return local / (1 - s * np.sinh(h) / (h * den))


def film(energy, d=THICK, s=S_RED, n_surf=N_SURF):
    bulk = transitions(energy, N_BULK)
    layer = transitions(energy, N_BULK + n_surf / (DELTA * 1e-7))
    excess = 2 * DELTA / d * (layer - bulk)
    lost = (1 - survival(DELTA / 2, d, s)) * excess[1].sum()
    return bulk + excess, lost, bulk


def pds(energy, **kw):
    return film(energy, **kw)[0][0].sum()


def mean_yield(energy, **kw):
    total, lost, _ = film(energy, **kw)
    return (total[1].sum() - lost) / total[0].sum()


def cpm(energy, **kw):
    return pds(energy, **kw) * mean_yield(energy, **kw) / mean_yield(E_REF, **kw)


def solve_chain(links, diagonal, source):
    """Steady flow between neighbouring cells with local losses."""
    diag = diagonal.copy()
    diag[:-1] += links
    diag[1:] += links
    ab = np.zeros((3, len(diag)), dtype=diag.dtype)
    ab[0, 1:], ab[1], ab[2, :-1] = -links, diag, -links
    return solve_banded((1, 1), ab, source)


# Test: absorption and electron yield from an explicit sum over level pairs.
step = 0.002
levels = -1.6 + step * (np.arange(2000) + 0.5)
dense = N_BULK + N_SURF / (DELTA * 1e-7)
for energy in (0.9, 1.2):
    gap_matrix = levels[None, :] - levels[:, None]
    window = np.abs(gap_matrix - energy) < 0.011
    counts = (occupied(levels, dense)[:, None] * empty(levels, dense)[None, :]
              * window * step**2 / 0.022)
    reference = pair_integrals(energy, dense)
    # 3 percent allows for the finite 22 meV photon window.
    assert abs(counts.sum() / reference[0].sum() - 1) < 0.03
    electrons = (counts * release(GAP - levels)[None, :]).sum()
    assert abs(electrons / reference[1].sum() - 1) < 0.03


# Test: nonlinear trap kinetics; rates in units of RECOMB.
def steady_electrons(flux, into_band, into_trap, emission):
    def balance(v):
        free, trapped = v
        return [flux * into_band - free - 2 * free**2 - 5 * free
                + emission * trapped,
                flux * into_trap + 5 * free - (emission + 1) * trapped]
    return fsolve(balance, [1.0, 1.0], xtol=1e-11)[0]


test_depth = 0.40
emission = ATTEMPT / RECOMB * np.exp(-test_depth / KT)
flux_band = brentq(lambda f: steady_electrons(f, 1, 0, emission) - 1, 0.01, 100)
flux_trap = brentq(lambda f: steady_electrons(f, 0, 1, emission) - 1, 0.01, 100)
servo_yield = flux_band / flux_trap
fixed_flux_yield = steady_electrons(flux_band, 0, 1, emission)
assert abs(servo_yield - release(test_depth)) < 1e-6
assert abs(fixed_flux_yield - release(test_depth)) > 0.02


# Test: simulated photocurrent servo with diffusion and surface recombination.
def servo_flux(generation, s=S_RED, exponent=0.0):
    cells = len(generation)
    h = THICK / cells
    links = np.full(cells - 1, DIFF_LEN**2 / h)
    inner = 2 * DIFF_LEN**2 / h
    surface = s * DIFF_LEN * inner / (inner + s * DIFF_LEN)
    density = np.ones(cells)
    for _ in range(60 if exponent else 1):
        diagonal = h * density**exponent
        diagonal[[0, -1]] += surface
        per_flux = solve_chain(links, diagonal, generation * h)
        flux = 1 / per_flux.mean()
        density = flux * per_flux
    return flux


def generation_profile(energy):
    profile = np.full(500, transitions(energy, N_BULK)[1].sum())
    profile[[0, 1, -2, -1]] = transitions(energy, dense)[1].sum()
    return profile


def simulated_cpm(energy, exponent=0.0):
    ratio = (servo_flux(generation_profile(E_REF), exponent=exponent)
             / servo_flux(generation_profile(energy), exponent=exponent))
    return pds(E_REF) * ratio


surface_only = np.zeros(500)
surface_only[[0, 1, -2, -1]] = 125.0
for s_test in (0.0, S_RED):
    kappa_sim = servo_flux(np.ones(500), s_test) / servo_flux(surface_only, s_test)
    assert abs(kappa_sim - survival(DELTA / 2, THICK, s_test)) < 2e-3
for energy in (0.8, 0.9, 1.0, 1.2, 1.4):
    assert abs(simulated_cpm(energy) / cpm(energy) - 1) < 3e-3
    assert simulated_cpm(energy) < pds(energy)


def budget(energy):
    total, lost, _ = film(energy)
    y_ref = mean_yield(E_REF)
    return total[0], total[0] - total[1] / y_ref, lost / y_ref


for energy in (0.9, 1.2):
    _, missing, surface_loss = budget(energy)
    difference = pds(energy) - simulated_cpm(energy)
    assert abs((missing.sum() + surface_loss) / difference - 1) < 5e-3


# Test: heat sources at different depths, seen in the fluid above the film.
def depth_response(z, d, k_f, c_f, k_s, c_s, omega):
    q_f, q_s = np.sqrt(1j * omega * c_f / k_f), np.sqrt(1j * omega * c_s / k_s)
    b = k_s * q_s / (k_f * q_f)
    top = np.cosh(q_f * (d - z)) + b * np.sinh(q_f * (d - z))
    return top / (np.cosh(q_f * d) + b * np.sinh(q_f * d)), q_s


h = 0.01
conduct = np.repeat([0.2, 1.0, 0.6], [800, 50, 1200])
heat_cap = np.repeat([1.0, 1.0, 1.5], [800, 50, 1200])
sources = np.zeros((2050, 3), dtype=complex)
sources[800, 0] = sources[840, 1] = 1
sources[850:, 2] = h
links = 2 / (h / conduct[:-1] + h / conduct[1:])
fluid = solve_chain(links.astype(complex), 1j * heat_cap * h, sources)[750]
near, _ = depth_response(0.005, 0.5, 1.0, 1.0, 0.6, 1.5, 1.0)
deep, _ = depth_response(0.405, 0.5, 1.0, 1.0, 0.6, 1.5, 1.0)
back, q_sub = depth_response(0.5, 0.5, 1.0, 1.0, 0.6, 1.5, 1.0)
assert abs(fluid[1] / fluid[0] - deep / near) < 3e-3
assert abs(fluid[2] / fluid[0] - back / q_sub / near) < 5e-3

# Standing waves: absorptance of a coherent stack, fluid / film / glass.
N_FLUID, N_FILM, N_GLASS = 1.4, 3.5, 1.5


def absorptance(layers, wavelength):
    matrix = np.eye(2, dtype=complex)
    for n, d in layers:
        phase = 2 * np.pi * n * d / wavelength
        matrix = matrix @ np.array([[np.cos(phase), -1j * np.sin(phase) / n],
                                    [-1j * n * np.sin(phase), np.cos(phase)]])
    e_field, h_field = matrix @ np.array([1, N_GLASS])
    den = N_FLUID * e_field + h_field
    reflect = abs((N_FLUID * e_field - h_field) / den)**2
    return 1 - reflect - 4 * N_FLUID * N_GLASS / abs(den)**2


def surface_intensity(d, wavelength):
    """Front and back surface intensity relative to the film average."""
    lossy = N_FILM + 1e-4j
    whole = absorptance([(lossy, d)], wavelength)
    front = absorptance([(lossy, DELTA), (N_FILM, d - DELTA)], wavelength)
    rear = absorptance([(N_FILM, d - DELTA), (lossy, DELTA)], wavelength)
    return np.array([front, rear]) / whole * d / DELTA


wave = const.h * const.c / (1.2 * const.e) * 1e9
half_wave = wave / (2 * N_FILM)
r_back = (N_FILM - N_GLASS) / (N_FILM + N_GLASS)
bright = (1 + r_back)**2 / (1 + r_back**2)
dark = (1 - r_back)**2 / (1 + r_back**2)
assert np.allclose(surface_intensity(3 * half_wave, wave), [bright, bright], rtol=0.01)
assert np.allclose(surface_intensity(3.5 * half_wave, wave), [dark, bright], rtol=0.01)

# Sizes of neglected effects for the example; thermal inputs in SI units.
FREQ, K_FILM, C_FILM, K_SUB, C_SUB = 10.0, 1.0, 1.7e6, 1.4, 1.65e6
omega = 2 * np.pi * FREQ
back, q_sub = depth_response(THICK * 1e-9, THICK * 1e-9, K_FILM, C_FILM,
                             K_SUB, C_SUB, omega)
heat_length = abs(back / q_sub) * 1e9
ALPHA_GLASS, LUMINESCENCE = 1e-4, 1e-3
bulk_12 = film(1.2)[2][0].sum()
surf_12 = pds(1.2) - bulk_12
light = surface_intensity(THICK, wave)
optical_depth = pds(E_REF) * THICK * 1e-7

print(f"Temperature {TEMP:.0f} K; kT {KT:.5f} eV")
print(f"Mobility gap {GAP:.2f} eV; tails V {TAIL_V*1e3:.0f}, C {TAIL_C*1e3:.0f} meV")
print(f"Edge density of states {N_EDGE:.1e} cm^-3 eV^-1")
print(f"Defect levels {E_OCC:.2f}, {E_EMPTY:.2f} eV; sigma {WIDTH:.2f} eV")
print(f"Bulk defects {N_BULK:.1e} cm^-3")
print(f"Extra defects per surface {N_SURF:.1e} cm^-2")
print(f"Film {THICK:.0f} nm; each surface layer {DELTA:.0f} nm")
print(f"Film-averaged defects {N_BULK + 2*N_SURF/(THICK*1e-7):.2e} cm^-3")
print(f"Diffusion length {DIFF_LEN:.0f} nm; reduced surface velocity {S_RED:.1f}")
print(f"Hole/electron mu-tau ratio {RHO:.3f}")
print(f"Escape attempts {ATTEMPT:.1e} s^-1; recombination {RECOMB:.1e} s^-1")
print(f"Depth for 50% release {KT*np.log(ATTEMPT/RECOMB):.3f} eV")
print(f"Release probability at 0.10 eV {release(0.10):.6f}")
print(f"Release probability at {GAP-E_EMPTY:.2f} eV {release(GAP-E_EMPTY):.2e}")
print(f"Kinetics test, depth {test_depth:.2f} eV: formula {release(test_depth):.4f}")
print(f"  constant-current yield {servo_yield:.4f}; fixed-flux {fixed_flux_yield:.4f}")
print(f"Surface survival factor kappa {survival(DELTA/2, THICK, S_RED):.4f}")
print(f"Reference {E_REF:.2f} eV; bulk alpha {ALPHA_REF:.0f} cm^-1")
print(f"Mean yield at reference {mean_yield(E_REF):.4f}")
print("E (eV): PDS (cm^-1), CPM (cm^-1), CPM/PDS, mean yield")
for energy in (0.8, 0.9, 1.0, 1.2, 1.4, 1.7):
    p, c = pds(energy), cpm(energy)
    print(f"  {energy:.1f}: {p:.5g}, {c:.5g}, {c/p:.4f}, {mean_yield(energy):.4f}")
for energy in (0.9, 1.2):
    absorbed, missing, surface_loss = budget(energy)
    print(f"Budget at {energy:.1f} eV: PDS part, part missing in CPM (cm^-1)")
    for name, a, m in zip(CLASSES, absorbed, missing):
        print(f"  {name}: {a:.5f}, {m:.5f}")
    print(f"  surface recombination: missing {surface_loss:.5f}")
    print(f"  total missing {missing.sum() + surface_loss:.5f}")
for energy in (0.9, 1.2):
    a = cpm(energy, s=0.0) / pds(energy, s=0.0)
    b = cpm(energy, n_surf=0.0) / pds(energy, n_surf=0.0)
    print(f"CPM/PDS {energy:.1f} eV: no surf. recomb. {a:.4f}; no surf. defects {b:.4f}")
print(f"PDS at 1.2 eV: bulk {bulk_12:.4f}, surface {surf_12:.4f} cm^-1")
print(f"2000 nm film, 1.2 eV: PDS {pds(1.2, d=2000.):.4f}, "
      f"CPM {cpm(1.2, d=2000.):.4f} cm^-1")
print(f"Indices fluid {N_FLUID}, film {N_FILM}, glass {N_GLASS}")
print(f"Surface/mean light at 1.2 eV: front {light[0]:.3f}, back {light[1]:.3f}")
print(f"  PDS with these factors {bulk_12 + surf_12*light.mean():.4f} cm^-1")
print(f"CPM 1.2 eV, loss rate as n^1.25: {simulated_cpm(1.2, 0.25):.4f} cm^-1")
print(f"Optical depth at reference {optical_depth:.4f}; "
      f"absorbed {1-np.exp(-optical_depth):.4f}")
print(f"Thermal k film {K_FILM}, glass {K_SUB} W/(m K); {FREQ:.0f} Hz")
print(f"Heat capacity film {C_FILM/1e6:.2f}, glass {C_SUB/1e6:.2f} MJ/(m^3 K)")
print(f"Back/front heat signal deficit {100*(1-abs(back)):.3f} %")
print(f"Substrate heat length {heat_length/1e3:.1f} um; alpha {ALPHA_GLASS:.1e} cm^-1")
print(f"  apparent film alpha from glass, if heated equally per unit alpha {ALPHA_GLASS*heat_length/THICK:.4f} cm^-1")
print(f"Heat delay omega/r {omega/RECOMB:.2e}; "
      f"luminescence loss below {100*LUMINESCENCE:.1f} %")
print("OK")
```

Running it gives:

```
Temperature 300 K; kT 0.02585 eV
Mobility gap 1.75 eV; tails V 50, C 25 meV
Edge density of states 2.0e+21 cm^-3 eV^-1
Defect levels 0.70, 1.00 eV; sigma 0.10 eV
Bulk defects 1.0e+16 cm^-3
Extra defects per surface 5.0e+11 cm^-2
Film 500 nm; each surface layer 2 nm
Film-averaged defects 3.00e+16 cm^-3
Diffusion length 150 nm; reduced surface velocity 5.0
Hole/electron mu-tau ratio 0.050
Escape attempts 1.0e+12 s^-1; recombination 1.0e+05 s^-1
Depth for 50% release 0.417 eV
Release probability at 0.10 eV 0.999995
Release probability at 0.75 eV 2.52e-06
Kinetics test, depth 0.40 eV: formula 0.6560
  constant-current yield 0.6560; fixed-flux 0.7379
Surface survival factor kappa 0.3066
Reference 1.70 eV; bulk alpha 800 cm^-1
Mean yield at reference 1.0474
E (eV): PDS (cm^-1), CPM (cm^-1), CPM/PDS, mean yield
  0.8: 0.057102, 0.0060823, 0.1065, 0.1116
  0.9: 0.25157, 0.042986, 0.1709, 0.1790
  1.0: 0.73303, 0.16798, 0.2292, 0.2400
  1.2: 2.0114, 0.61618, 0.3063, 0.3209
  1.4: 5.0015, 3.2213, 0.6441, 0.6746
  1.7: 801.84, 801.84, 1.0000, 1.0474
Budget at 0.9 eV: PDS part, part missing in CPM (cm^-1)
  extended->extended: 0.00000, 0.00000
  extended->localized: 0.11124, 0.10593
  localized->extended: 0.05570, 0.00252
  localized->localized: 0.08462, 0.06333
  surface recombination: missing 0.03681
  total missing 0.20858
Budget at 1.2 eV: PDS part, part missing in CPM (cm^-1)
  extended->extended: 0.00000, 0.00000
  extended->localized: 0.89857, 0.85561
  localized->extended: 1.08451, 0.04906
  localized->localized: 0.02831, 0.00470
  surface recombination: missing 0.48583
  total missing 1.39520
CPM/PDS 0.9 eV: no surf. recomb. 0.3169; no surf. defects 0.3175
CPM/PDS 1.2 eV: no surf. recomb. 0.5474; no surf. defects 0.5674
PDS at 1.2 eV: bulk 0.7060, surface 1.3053 cm^-1
2000 nm film, 1.2 eV: PDS 1.0324, CPM 0.4352 cm^-1
Indices fluid 1.4, film 3.5, glass 1.5
Surface/mean light at 1.2 eV: front 0.485, back 1.654
  PDS with these factors 2.1025 cm^-1
CPM 1.2 eV, loss rate as n^1.25: 0.6243 cm^-1
Optical depth at reference 0.0401; absorbed 0.0393
Thermal k film 1.0, glass 1.4 W/(m K); 10 Hz
Heat capacity film 1.70, glass 1.65 MJ/(m^3 K)
Back/front heat signal deficit 0.425 %
Substrate heat length 115.7 um; alpha 1.0e-04 cm^-1
  apparent film alpha from glass, if heated equally per unit alpha 0.0231 cm^-1
Heat delay omega/r 6.28e-04; luminescence loss below 0.1 %
OK
```
